# How an eighth-wave of cap exchanges absorptive and dispersive modulation lineshapes

**Q:** I measure modulated reflectance from a thin layer buried under a transparent cap. On one sample the line is a single dip. On a second, with the same layer but a cap thicker by one-eighth of the wavelength in the cap, it looks like a dispersion curve. Has the layer's response changed?

**A:** It need not have. Let the modulation change the layer's permittivity by $\delta\varepsilon=\delta\varepsilon_1+i\,\delta\varepsilon_2$. With fields varying as $e^{-i\omega t}$, positive $\delta\varepsilon_2$ means more absorption. I call a signal absorptive if it follows $\delta\varepsilon_2$ and dispersive if it follows $\delta\varepsilon_1$. Reflectance is an interference measurement, and the cap thickness can decide which of the two it reads. To see whether one-eighth of a wavelength is the right amount, we need the phase of the wave that the layer sends back.

**Q:** How do you get that wave without assuming its phase?

**A:** From the wave equation. Take normal incidence from air along $z$, with the surface at $z=0$ and $k_0=2\pi/\lambda$. Let $E$ be the field without modulation and $\tilde E$ the field with it, both for unit incident amplitude:

$$E''+k_0^2\varepsilon E=0,\qquad \tilde E''+k_0^2(\varepsilon+\delta\varepsilon)\tilde E=0 .$$

Define $W=E\tilde E'-\tilde E E'$. The products of first derivatives cancel in $W'$, so

$$W'=E\tilde E''-\tilde E E''=-k_0^2\,\delta\varepsilon\,E\tilde E .$$

Deep in the substrate both fields are proportional to the same outgoing wave, so $W=0$ there. At the surface $E=1+r$ and $E'=ik_0(1-r)$, and likewise for $\tilde E$ with $\tilde r=r+\delta r$. Therefore

$$W(0)=ik_0\big[(1+r)(1-\tilde r)-(1+\tilde r)(1-r)\big]=2ik_0(r-\tilde r)=-2ik_0\,\delta r .$$

Integrating $W'$ from the surface to the substrate gives $0-W(0)=2ik_0\,\delta r=-k_0^2\int\delta\varepsilon\,E\tilde E\,dz$. To first order in $\delta\varepsilon$ we may replace $\tilde E$ by $E$:

$$\delta r=\frac{ik_0}{2}\int\delta\varepsilon(z)\,E(z)^2\,dz. \tag{1}$$

The integrand contains $E^2$, not $|E|^2$. One factor of $E$ brings the light to the layer and the other brings the scattered light out, so the propagation phase counts twice. Direct integration of the wave equation through a smoothly graded 300 nm profile, with a Gaussian modulated region, agrees with (1) to a relative error of $1.7\times10^{-7}$.

**Q:** Now put in my sample.

**A:** Let the cap have real index $n$ and thickness $d$, and the layer width $w$. For the leading result, take the unmodulated layer and the substrate to have the cap's index too. Then the static reflection comes from the front surface alone, with

$$r_{01}=\frac{1-n}{1+n},\qquad t_{01}=\frac{2}{1+n},\qquad E=t_{01}e^{ikz},\qquad k=nk_0 .$$

For uniform $\delta\varepsilon$ in the layer,

$$\int_d^{d+w}e^{2ikz}dz=\frac{e^{2ik(d+w)}-e^{2ikd}}{2ik}=w\,s\,e^{i\phi},$$

$$s=\frac{\sin kw}{kw},\qquad \phi=2k\left(d+\frac w2\right)=\frac{4\pi n}{\lambda}\left(d+\frac w2\right).$$

The phase refers to the middle of the layer, and $s$ is close to 1 when the layer is thin. Dividing (1) by $r_{01}$ gives

$$\frac{\delta r}{r_{01}}=\frac{ik_0ws}{2}\,\frac{4}{(1+n)^2}\,\frac{1+n}{1-n}\,e^{i\phi}\delta\varepsilon=-\frac{2ik_0ws}{n^2-1}\,e^{i\phi}\delta\varepsilon .$$

Since $R=|r|^2$, the first-order change is $\Delta R/R=2\,\mathrm{Re}(\delta r/r)$. For any complex $X$, $\mathrm{Re}(-iX)=\mathrm{Im}\,X$. Hence

$$\frac{\Delta R}{R}=As\,\mathrm{Im}\big(e^{i\phi}\delta\varepsilon\big)=As\,\big[\delta\varepsilon_2\cos\phi+\delta\varepsilon_1\sin\phi\big],\qquad A=\frac{4k_0w}{n^2-1}. \tag{2}$$

The numerical output calls the complex factor multiplying $\delta\varepsilon$ inside $\mathrm{Im}$ by the letter Q. A full multilayer calculation at five cap thicknesses from 0 to 201 nm reproduces $Ase^{i\phi}$ within a relative error of $1.8\times10^{-8}$.

The sign can be checked at $\phi\to0$. An absorbing sheet weakens the transmitted wave, so it radiates in antiphase with the field that drives it, and it radiates equally backwards. The front reflection is also inverted, because $r_{01}<0$ for $n>1$. The two returning waves add, and extra absorption raises the reflectance, as (2) says.

**Q:** Then where does the eighth-wave enter?

**A:** Increase $d$ by $\lambda/(8n)$, holding $\lambda$, the layer and its modulation fixed. The phase increases by

$$\Delta\phi=\frac{4\pi n}{\lambda}\,\frac{\lambda}{8n}=\frac{\pi}{2}.$$

The light crosses the added eighth-wave twice, so its path grows by a quarter-wave. The front reflection never enters the cap and keeps its phase. Since $\cos(\phi+\pi/2)=-\sin\phi$ and $\sin(\phi+\pi/2)=\cos\phi$,

$$\delta\varepsilon_2\cos\phi+\delta\varepsilon_1\sin\phi\;\longrightarrow\;\delta\varepsilon_1\cos\phi-\delta\varepsilon_2\sin\phi .$$

If $\phi$ starts at $0$, modulo $2\pi$, the signal goes from $\delta\varepsilon_2$ to $\delta\varepsilon_1$. If it starts at $\pi/2$, it goes from $\delta\varepsilon_1$ to $-\delta\varepsilon_2$. The exchange therefore carries a sign: two successive eighth-waves return the original shape inverted, and four restore it.

**Q:** Does it work from any starting thickness?

**A:** The 90° turn does, but an exchange of pure shapes needs $\phi$ to start at a multiple of 90°. From $\phi=45°$, for instance, $(\delta\varepsilon_2+\delta\varepsilon_1)/\sqrt2$ becomes $(\delta\varepsilon_1-\delta\varepsilon_2)/\sqrt2$. Both are mixtures. That is why the thickening can interchange the lineshapes but need not give a pure one.

**Q:** Can I recognise the absorptive case simply as the symmetric one?

**A:** Not without knowing the modulation mechanism. Let the layer have a resonance $S/(E_0-\mathcal E-i\Gamma)$ in its permittivity, where $\mathcal E$ is photon energy, and set $x=E_0-\mathcal E$. If the modulation removes a small fraction $q$ of the strength $S$,

$$\delta\varepsilon=-\frac{qS}{x-i\Gamma}=-qS\,\frac{x+i\Gamma}{x^2+\Gamma^2}.$$

Here $\delta\varepsilon_2$ is a symmetric dip and $\delta\varepsilon_1$ is antisymmetric. If the modulation instead shifts $E_0$ by a small $\eta$,

$$\delta\varepsilon=-\frac{S\eta}{(x-i\Gamma)^2}=-S\eta\,\frac{x^2-\Gamma^2+2ix\Gamma}{(x^2+\Gamma^2)^2}.$$

Now $\delta\varepsilon_2$ is antisymmetric and $\delta\varepsilon_1$ is symmetric. The cap turns the phase in the same way for both mechanisms, but symmetry by eye identifies the quadrature only when the mechanism is known.

**Q:** Give me numbers for a structure I might grow.

**A:** Take an InGaAs quantum well under GaAs at room temperature, with rough typical values: $E_0=1.30$ eV, half-width $\Gamma=5$ meV, $w=8$ nm and $n=3.5$. The vacuum wavelength is 953.7 nm, so the wavelength in the cap is $953.7/3.5=272.5$ nm and an eighth-wave is 34.1 nm. To start at $\phi=360°$, the well centre must lie half an in-medium wavelength deep:

$$d=\frac{272.5}{2}-\frac{8}{2}=132.2\ \text{nm}.$$

Adding one and two eighth-waves gives 166.3 and 200.4 nm. With $k_0w=0.0527$,

$$A=\frac{4\times0.0527}{3.5^2-1}=0.0187 .$$

The width factor is $s=0.994$, which I set to 1 in the estimates below. Take a peak resonant $\varepsilon_2$ of 0.66, about 1% absorption in one pass, and let the modulation quench 1% of it. At line centre $\delta\varepsilon_2=-0.0066$, so the first cap should give

$$\frac{\Delta R}{R}=0.01874\times(-0.0066)=-1.24\times10^{-4}.$$

For the second cap the signal should vanish at the centre. At $E_0+\Gamma$, where $x=-\Gamma$, we have $\delta\varepsilon_1=+0.0033$ and expect $+0.62\times10^{-4}$.

A more complete calculation keeps the static resonance, a background well index of 3.6, and an index slope of 0.5 per eV, with the material below the well the same as the cap. It gives, in units of $10^{-4}$:

| Cap (nm) | $E_0-\Gamma$ | $E_0$ | $E_0+\Gamma$ |
|---|---:|---:|---:|
| 132.2 | −0.61 | −1.20 | −0.58 |
| 166.3 | −0.61 | 0.00 | +0.63 |
| 200.4 | +0.58 | +1.23 | +0.59 |

The dip becomes a dispersion curve and then a peak. Fitting each spectrum within $\pm6\Gamma$ as a sum of $\delta\varepsilon_2$ and $\delta\varepsilon_1$ gives phases of 1.3°, 90.4° and 179.8°, after removing a full turn. For a 0.01 meV shift of the resonance, the phases are 1.3°, 90.1° and 179.9°. So the rotation does not depend on which of these two mechanisms acts.

**Q:** You assumed no reflection below the cap. What does "weak multiple reflections" have to mean?

**A:** Put a real reflection amplitude $\rho$ just below a very thin layer. Seen from inside the cap, the front has $r_{10}=-r_{01}$, so each extra round trip multiplies the wave by $-r_{01}\rho e^{i\phi}$. Summing these trips, the field at the layer and the total reflection are

$$E(d)=\frac{t_{01}e^{i\phi/2}(1+\rho)}{1+r_{01}\rho e^{i\phi}},$$

$$r=r_{01}+\frac{(1-r_{01}^2)\rho e^{i\phi}}{1+r_{01}\rho e^{i\phi}}=\frac{r_{01}+\rho e^{i\phi}}{1+r_{01}\rho e^{i\phi}},$$

where $t_{01}t_{10}=1-r_{01}^2$ was used. Equation (1) then gives

$$\frac{\delta r}{r}=\frac{ik_0w}{2}\,\frac{t_{01}^2e^{i\phi}(1+\rho)^2\,\delta\varepsilon}{(1+r_{01}\rho e^{i\phi})(r_{01}+\rho e^{i\phi})}. \tag{3}$$

For small $\rho$, the two denominator factors contribute phases $r_{01}\rho\sin\phi$ and $(\rho/r_{01})\sin\phi$, apart from the constant sign of $r_{01}$. They are subtracted, so the error relative to $\phi$ is

$$\delta\phi\simeq-\rho\left(r_{01}+\frac1{r_{01}}\right)\sin\phi .$$

This must be much less than one radian. The term $1/r_{01}$ shows that a small $\rho$ is not enough: it must be small compared with the front reflection.

For a buffer of index 3.3, $\rho=0.2/6.8=0.0294$. With $r_{01}=-0.556$, the bracket is $-2.356$, and at $\phi=90°$ the error is $0.0693$ rad, or 4.0°. Over five phases tested between 30° and 330°, the first-order law misses the full calculation by at most 0.0017 rad. For the 8 nm well above this buffer, going from the first cap to the second turns the phase by 93.1° instead of 90°.

**Q:** What if I put an antireflection coating on the front?

**A:** If the coating brings the front reflection well below the reflection from under the layer, the premise fails, even though multiple reflections have become weaker. Suppose a quarter-wave coating of index $\sqrt n$ cancels the front reflection. The remaining static reflection comes from below the layer.

Let $t$ and $t'$ be the amplitudes transmitted into and out of the cap. For the two unmodulated solutions with light arriving from either side, $W$ is constant. Equating its values in air and in the cap gives $-2ik_0t'=-2ikt$, hence $t'=nt$. Then

$$\delta r=\frac{ik_0w}{2}t^2e^{i\phi}(1+\rho)^2\delta\varepsilon,\qquad r=nt^2\rho e^{i\phi},$$

$$\frac{\Delta R}{R}=2\,\mathrm{Re}\frac{\delta r}{r}=-\frac{k_0w}{n}\frac{(1+\rho)^2}{\rho}\,\delta\varepsilon_2 .$$

The factor $e^{i\phi}$ has cancelled. Signal and reference both cross the cap twice, so thickening it delays them equally. In this thin-layer limit, at the wavelength for which the coating cancels the front reflection exactly, the signal stays absorptive for every cap thickness.

With the 3.3-index buffer and the 8 nm well, the calculated turn per eighth-wave is 0.00° at the line centre, where the coating is exact. Any residual front reflection competes with $\rho=0.029$. At $E_0\pm\Gamma$ the detuned coating leaves an amplitude of 0.004, and the phases for the three caps spread from about 162° to 178°. A quarter-wave coating of index 2.0 instead of 1.87 leaves 0.067, and the cap still turns the phase, by 68° for the first eighth-wave. The rest of this paragraph refers to the exact coating at line centre. The phase itself is 170°, not the 180° of a thin layer with $\rho>0$. The reference travels an extra distance $w/2$, crossed twice, from the well centre to the reflecting interface. This alone gives a lag of $kw=3.5\times0.0527=0.184$ rad, or 10.6°. The product of the downgoing and upgoing waves in $E^2$ adds a small term in phase with the reference, so that the signal is proportional to $s\,e^{-ikw}+2\rho$ to first order in $\rho$, and the lag falls to 10.0°.

**Q:** My wafer is polished on both sides. Does the distant back surface matter?

**A:** Yes. It can even reverse the sign of the signal, because at 1.30 eV the GaAs wafer is transparent. With group index 4.15, a 350 µm wafer has fringes about 0.43 meV apart. Suppose the spectrometer does not resolve them and the detector collects the back reflection. Then the beams add in intensity:

$$R_{\rm tot}=R+\frac{T^2R_b}{1-R_bR'} .$$

Here $T$ is the transmittance of the front structure, $R'$ its reflectance from below, and $R_b$ the reflectance of the back. The modulation of the layer changes $T$ and $R'$ as well as $R$.

A thin sheet inside the medium of index $n$ radiates amplitude $b\,\delta\varepsilon$ times the local field in each direction, with $b=ik_0w/(2n)$; this is (1) with the incident medium changed from air to the cap. Let $r'=-r_{01}e^{i\phi}$ be the front reflection seen from the sheet. The transmitted wave gains a direct part and a part reflected by the front, so $\delta t/t=b(1+r')\delta\varepsilon$. For light from below, the local field is $1+r'$ and the emission acquires the same factor, so $\delta r'=b(1+r')^2\delta\varepsilon$. Thus

$$\frac{\Delta T}{T}=-\frac{k_0w}{n}\mathrm{Im}[(1+r')\delta\varepsilon],$$

$$\frac{\Delta R'}{R'}=-\frac{k_0w}{n}\mathrm{Im}\!\left[\frac{(1+r')^2}{r'}\delta\varepsilon\right].$$

For a bare polished back the static values are $R_b=R'=R=0.3086$ and $T=1-R$. Differentiating the intensity sum gives

$$\Delta R_{\rm tot}=\Delta R+\frac{2T^2R}{1-R^2}\frac{\Delta T}{T}+\frac{T^2R^3}{(1-R^2)^2}\frac{\Delta R'}{R'} .$$

At the first cap $r'=0.556$. In units of $k_0w\,\delta\varepsilon_2$, the three terms are $+0.1097$, $-0.1449$ and $-0.0214$, which sum to $-0.0566$. Dividing by $R_{\rm tot}=0.472$ and by $A/(k_0w)=0.356$ gives $-0.34$ in units of $A$, instead of $+1$. The back beam has reversed the sign. This is for a lossless wafer. Absorption $\alpha$ in a wafer of thickness $L$ multiplies $R_b$ by $e^{-2\alpha L}$, and for 350 µm the reversal ends near $\alpha=5$ cm$^{-1}$; at 10 cm$^{-1}$ the weight is $+0.26$, still far from $+1$.

The full fringe-averaged calculation gives these weights of $(\delta\varepsilon_2,\delta\varepsilon_1)$, in units of $A$, for the three caps: $(-0.34,0)$, $(-0.61,+0.38)$ and $(-0.89,0)$. The second is a mixture, and the third is not the inverse of the first. The back beam brings an absorption signal from transmission that the cap cannot rotate away. For the exchange rule to apply, this beam must be kept off the detector, for example by a back rough enough to scatter nearly all of it outside the detector's collection angle. If the effective $R_b$ is 10% of the polished value, the turn from the first cap to the second is still about 95°, and at 30% it is about 106°.

**Q:** With that beam removed, how far is the model from a real sample?

**A:** The indices, well width and linewidth are rough but typical for this kind of structure. Several departures have small effects:

- A cap thickness error costs 2.6° per nm.
- Across the full width $2\Gamma$, $\phi$ drifts by 3.3° for the first cap and 4.1° for the second, with index dispersion included. A much broader line or deeper layer would mix the quadratures within one spectrum.
- The well's background index of 3.6 alone shifts the phase by 1.3° and 0.6° for these two caps.
- At 45° incidence in air, with s polarization, the phases are −7.4° and 80.7°. The turn is 88.1°, because the normal component of the wavevector in the cap is smaller.
- Even a cap absorption as high as 10 cm$^{-1}$ would remove only about 0.03% in a double pass through the second cap.

A more serious assumption is that $\delta\varepsilon$ stays the same when the cap is thickened. If a surface barrier of 0.7 V drops entirely across an undoped cap, the field falls from 53 to 42 kV/cm between the first two caps. I estimated the Stark shift with electron and hole masses of 0.06 and 0.35 free-electron masses and barriers of 0.12 and 0.06 eV, with hard walls 10 nm either side of the well centre and leaving out exciton binding. It changes from about −6 to about −4 meV. These values are not converged in the wall position: with the walls removed, so that the levels become narrow resonances, they are about −7.1 and −4.5 meV. The line therefore moves up by 2 to 3 meV, a sizeable part of its 5 meV half-width, so compare shapes about each line's own centre. The modulation strength may change as well. The model also assumes that only the well is modulated; a modulated cap would add its own signal.

**Q:** How could I tell a cap effect from a real change in the layer?

**A:** With the front reflection dominant and the back beam removed, fit both spectra with the same complex lineshape for $\delta\varepsilon$, allowing for a shift of the line centre and a change of strength, and compare the fitted phase difference with $4\pi n\,\Delta d/\lambda$. Measure $\Delta d$ independently: a modulation that changes from shifting the resonance to narrowing it multiplies $\delta\varepsilon$ by a factor proportional to $i$, which also turns the phase by 90° with no change of cap. If the two phases agree within the errors above, the cap is sufficient to explain the change of shape. If they do not, the layer's modulation may have changed, the cap itself may be modulated, or another static wave may be serving as part of the reference. Most of the values quoted here are collected in the numerical output below.

## Computed values

```
line energy 1.30 eV, half-width 5.0 meV
vacuum wavelength 953.7 nm, in cap 272.5 nm
cap index 3.5, well width 8.0 nm, eighth-wave 34.06 nm
caps (nm): 132.2 166.3 200.4
r01 -0.5556, R 0.3086, k0*w 0.0527
A 0.01874, finite-width factor 0.9943
peak Im eps 0.66, quenched fraction 0.01
single-pass absorption of well 0.99 %
ideal dR/R at line centre, first cap -1.237 e-4
ideal dR/R at E0+Gamma, second cap 0.618 e-4
full stack dR/R (1e-4) at E0-Gamma, E0, E0+Gamma:
  cap 132.2 nm: -0.609 -1.203 -0.584
  cap 166.3 nm: -0.614 -0.002 +0.630
  cap 200.4 nm: +0.584 +1.231 +0.590
fit: weight of Im de, of Re de (units of A), phase (deg)
  quench, cap 132.2 nm: +0.960 +0.021 1.3
  quench, cap 166.3 nm: -0.006 +1.006 90.4
  quench, cap 200.4 nm: -0.960 +0.004 179.8
  shift, cap 132.2 nm: +0.977 +0.022 1.3
  shift, cap 166.3 nm: -0.002 +0.974 90.1
  shift, cap 200.4 nm: -0.994 +0.002 179.9
relative error, squared-field formula 1.7e-07
relative error, matched-layer Q 1.8e-08
buffer index 3.3, rho 0.0294
buffer phase error at phi=90 deg: 3.97 deg
largest miss of that first-order law 0.0017 rad
turn per eighth-wave, bare front 93.11 deg
turn per eighth-wave, coated front 0.00 deg
coated-front phase 170.0 deg
phase per nm of cap 2.64 deg
group index 4.15; phase drift over full width (deg): 3.28 4.10
phase error from well index 3.6 (deg): +1.33 +0.61
phase at 45 deg incidence, s-polarized (deg): -7.4 80.7
cap absorption at 10 /cm, double pass 0.033 %
surface barrier 0.7 V, cap fields (kV/cm): 52.9 42.1
Stark shift, first and second cap (meV): -6.34 -4.04
polished 350 um wafer: weights of Im de, Re de (units of A)
  cap 132.2 nm: -0.339 -0.000
  cap 166.3 nm: -0.614 +0.380
  cap 200.4 nm: -0.889 -0.000
```
